# Stripe-Domain Period and Orientation from a Noisy Image, with Confidence Intervals: a numerical check

```python
"""Period and orientation of stripe domains from one noisy image.

Result under test: the peak k of the windowed power spectrum has the error
  leakage + pixel noise + wall disorder, where (per component)
  var_noise = 2 sigma^2 sum(w^2 x^2) / (A^2 S2^2),
  dk_walls  = -|k| sum_m u_m g_m / S2,  g_m = sum of w*r over the band of wall m.
Symbols: w window, S0 = sum w, S2 = sum w x^2, A amplitude of the fundamental,
sigma pixel noise, u_m displacement of wall m (rms s), period = 2 pi/|k|,
theta = angle of the stripe normal from the fast (x) axis.
Lengths in nm, signal in units of the domain signal (+1 or -1).
"""
import numpy as np
from scipy import ndimage, optimize, special, stats

rng = np.random.default_rng(2024)
PIX, NPIX, BLUR = 10.0, 200, 12.0
PERIOD, THETA = 190.0, np.radians(27.0)
SIGMA, DISORDER, PHASE = 0.8, 6.0, 0.7
OFF, NW = 30, 60          # wall index offset (even) and table length
CROP = 45                 # half width of the lag map in pixels


def wavevector(period, theta):
    return 2*np.pi/period*np.array([np.cos(theta), np.sin(theta)])


def make_frame(n, hann=True):
    x = (np.arange(n) - (n - 1)/2)*PIX
    w1 = np.cos(np.pi*x/(n*PIX))**2 if hann else np.ones(n)
    w = np.outer(w1, w1)
    return dict(n=n, L=n*PIX, x=x, X=x[None, :], Y=x[:, None], w=w,
                S0=w.sum(), S2=(w*x**2).sum(), N2=(w**2*x**2).sum())


def render(k, phase, fr, disp=None, X=None):
    """Blurred square wave; disp(m) gives the displacement of wall m."""
    X = fr["X"] if X is None else X
    psi = k[0]*X + k[1]*fr["Y"] + phase
    m = np.floor(psi/np.pi).astype(int)
    dist = (psi - (m + 0.5)*np.pi)/np.hypot(*k)
    if disp is not None:
        dist = dist - disp(m)
    return -(1 - 2*(m % 2))*special.erf(dist/(np.sqrt(2)*BLUR))


def windowed(data, fr):
    return fr["w"]*(data - (fr["w"]*data).sum()/fr["S0"])


def coarse_peak(data, fr):
    power = np.abs(np.fft.rfft2(windowed(data, fr)))**2
    kx = 2*np.pi*np.fft.rfftfreq(fr["n"], PIX)
    ky = 2*np.pi*np.fft.fftfreq(fr["n"], PIX)
    power[np.hypot(kx[None, :], ky[:, None]) < 2.5*2*np.pi/fr["L"]] = 0
    j, i = np.unravel_index(np.argmax(power), power.shape)
    return np.array([kx[i], ky[j]])


def refine(data, fr, start):
    """Continuous maximum of |F(k)|; returns k and F there."""
    k, x, wd = np.array(start, float), fr["x"], windowed(data, fr)
    for _ in range(30):
        ex, ey = np.exp(-1j*k[0]*x), np.exp(-1j*k[1]*x)
        cols = wd @ np.stack([ex, x*ex], axis=1)
        F = ey @ cols[:, 0]
        grad = -1j*np.array([ey @ cols[:, 1], (x*ey) @ cols[:, 0]])
        step = (grad/F).real*fr["S0"]/fr["S2"]
        k += step
        if np.abs(step).max() < 1e-12:
            break
    return k, F


def analyse(data, fr):
    k, F = refine(data, fr, coarse_peak(data, fr))
    kk, phase, w = np.hypot(*k), np.angle(F), fr["w"]
    amp = 2*abs(F)/fr["S0"]
    d2 = np.diff(np.diff(data, 2, axis=0), 2, axis=1)
    sigma = np.sqrt(np.mean(d2**2))/6
    var_noise = 2*sigma**2*fr["N2"]/(amp*fr["S2"])**2
    psi = k[0]*fr["X"] + k[1]*fr["Y"] + phase
    c = np.cos(psi)
    up, dn = w*(c > np.sqrt(0.5)), w*(c < -np.sqrt(0.5))
    pu, pd = (up*data).sum()/up.sum(), (dn*data).sum()/dn.sum()
    a0, offset = (pu - pd)/2, (pu + pd)/2
    resid = data - offset - a0*np.sign(c)
    m = (np.floor(psi/np.pi).astype(int) + OFF).ravel()

    def band(q):
        return np.bincount(m, q.ravel(), NW)
    W, R, W2 = band(w), band(w*resid), band(w**2)
    g = np.array([band(w*fr["X"]), band(w*fr["Y"])])
    keep = np.nonzero(W > 0.02*W.max())[0]
    Wk, half = W[keep], np.pi/kk
    gain = half/(2*a0*Wk)
    u = (1 - 2*(keep % 2))*R[keep]*gain
    v = sigma**2*W2[keep]*gain**2
    xm = ((keep - OFF + 0.5)*np.pi - phase)/kk
    xm = xm - (Wk*xm).sum()/Wk.sum()
    r = u - (Wk*u).sum()/Wk.sum() - xm*(Wk*xm*u).sum()/(Wk*xm**2).sum()
    den = (Wk.sum() - (Wk**2).sum()/Wk.sum()
           - (Wk**2*xm**2).sum()/(Wk*xm**2).sum())
    s2 = max(0.0, (Wk*r**2).sum()/den - (Wk*v).sum()/Wk.sum())
    dof = Wk.sum()**2/(Wk**2).sum() - 2
    nrm = k/kk
    tan = np.array([-nrm[1], nrm[0]])
    out = dict(k=k, period=2*np.pi/kk, theta=np.arctan2(k[1], k[0]), a0=a0,
               sigma=sigma, s2=s2, dof=dof, g=g, walls=len(keep),
               rel_noise=np.sqrt(var_noise)/kk)
    for name, e, scale in (("P", nrm, 2*np.pi/kk), ("T", tan, 1.0)):
        dis = kk**2*s2*((e @ g)**2).sum()/fr["S2"]**2
        tot = dis + var_noise
        nu = min(1e6, dof*(tot/max(dis, 1e-30))**2)
        out["sd"+name] = scale*np.sqrt(tot)/kk
        out["ci"+name] = out["sd"+name]*stats.t.ppf(0.975, nu)
    return out


def lag_map(wd):
    n = wd.shape[0]
    full = np.fft.irfft2(np.abs(np.fft.rfft2(wd, (2*n, 2*n)))**2, (2*n, 2*n))
    c = np.fft.fftshift(full)
    return c[n-CROP:n+CROP+1, n-CROP:n+CROP+1]


grid_l, grid_t = [q.ravel() for q in np.meshgrid(np.linspace(-1, 1, 15),
                                                 np.linspace(-1, 1, 15))]
QUAD = np.linalg.pinv(np.stack([np.ones(225), grid_l, grid_t, grid_l**2,
                                grid_l*grid_t, grid_t**2], axis=1))


def ridge(rho, period, theta):
    """Period and angle from the first side ridge of a lag map."""
    coef = ndimage.spline_filter(rho/np.abs(rho).max())
    h, T = period/4, 150.0
    for _ in range(10):
        cs, sn = np.cos(theta), np.sin(theta)
        l, t = period + h*grid_l, T*grid_t
        pts = np.array([l*sn + t*cs, l*cs - t*sn])/PIX + CROP
        p = QUAD @ ndimage.map_coordinates(coef, pts, prefilter=False,
                                           mode="mirror")
        turn = np.arctan(p[4]/(2*p[3])*h/T)
        period = (period - h*p[1]/(2*p[3]))*np.cos(turn)
        theta = theta + turn
    return period, theta


def wall_table(table):
    return lambda m: table[m + OFF]


hann, rect = make_frame(NPIX), make_frame(NPIX, False)
k0 = wavevector(PERIOD, THETA)
kk0 = np.hypot(*k0)
deg = np.degrees
print(f"frame {hann['L']:.0f} nm, pixel {PIX:.0f} nm, blur {BLUR:.0f} nm")
print(f"input period {PERIOD:.1f} nm, normal angle {deg(THETA):.1f} deg")
print(f"input noise rms {SIGMA:.2f}, wall disorder {DISORDER:.1f} nm")
print(f"period step of one FFT bin {PERIOD**2/hann['L']:.1f} nm")

# ---- the example image and its analysis
table = DISORDER*rng.standard_normal(NW)
image = (render(k0, PHASE, hann, wall_table(table))
         + SIGMA*rng.standard_normal((NPIX, NPIX)))
seed = coarse_peak(image, hann)
est = analyse(image, hann)
Cw = lag_map(hann["w"])
C = lag_map(windowed(image, hann))
acf = ridge(C/Cw, est["period"], est["theta"])
acf_raw = ridge(C, est["period"], est["theta"])
assert abs(est["period"] - PERIOD) < 4.5*est["sdP"]
assert abs(est["theta"] - THETA) < 4.5*est["sdT"]
assert abs(est["sigma"]/SIGMA - 1) < 0.03
print(f"FFT seed: period {2*np.pi/np.hypot(*seed):.1f} nm, "
      f"angle {deg(np.arctan2(seed[1], seed[0])):.1f} deg")
print(f"Fourier period {est['period']:.2f} +- {est['ciP']:.2f} nm (95%)")
print(f"Fourier angle {deg(est['theta']):.3f} +- {deg(est['ciT']):.3f} deg (95%)")
print(f"standard errors: {est['sdP']:.3f} nm, {deg(est['sdT']):.4f} deg")
print(f"estimated noise {est['sigma']:.3f}, domain signal {est['a0']:.3f}")
print(f"estimated disorder {np.sqrt(est['s2']):.2f} nm from {est['walls']} walls,"
      f" dof {est['dof']:.1f}")
print(f"noise-only standard errors {est['rel_noise']*est['period']:.3f} nm, "
      f"{deg(est['rel_noise']):.4f} deg")
print(f"autocorrelation, window divided out: {acf[0]:.2f} nm, {deg(acf[1]):.3f} deg")
print(f"autocorrelation, raw: {acf_raw[0]:.2f} nm, {deg(acf_raw[1]):.3f} deg")

# ---- pixel noise: scatter of the peak against the variance formula
amp_true = 4/np.pi*np.exp(-(kk0*BLUR)**2/2)
clean = render(k0, PHASE, hann)
predicted = {}
for name, fr in (("Hann", hann), ("rectangular", rect)):
    ks = np.array([refine(clean + SIGMA*rng.standard_normal(clean.shape),
                          fr, k0)[0] for _ in range(250)])
    seen = np.sqrt(ks.var(axis=0, ddof=1).mean())
    predicted[name] = np.sqrt(2*fr["N2"])*SIGMA/(amp_true*fr["S2"])
    assert abs(seen/predicted[name] - 1) < 0.13
    print(f"noise error of period, {name}: simulated {seen/kk0*PERIOD:.4f}, "
          f"formula {predicted[name]/kk0*PERIOD:.4f} nm")
simple = np.sqrt(24)*SIGMA/(amp_true*NPIX*hann["L"])
assert abs(simple/predicted["rectangular"] - 1) < 1e-3
print(f"Hann/rectangular noise error ratio "
      f"{predicted['Hann']/predicted['rectangular']:.3f}")

# ---- response to one displaced wall
one = np.zeros(NW)
one[OFF + 4] = 3.0
base = refine(clean, hann, k0)[0]
moved = refine(render(k0, PHASE, hann, wall_table(one)), hann, k0)[0] - base
g_clean = analyse(clean, hann)["g"]
formula = -kk0*3.0*g_clean[:, OFF + 4]/hann["S2"]
assert np.linalg.norm(moved - formula) < 0.04*np.linalg.norm(formula)
to_nm = -PERIOD/kk0*(k0/kk0)
print(f"one wall moved 3 nm: period change measured {to_nm @ moved:.4f}, "
      f"formula {to_nm @ formula:.4f} nm")


# ---- finite-image leakage, stripes normal to x (worst case)
def leakage(fr, k, phase):
    wx, x = fr["w"].sum(axis=0), fr["x"]

    def slope(q):
        return -(wx*x*np.sin(q*x)).sum()
    orders = [n for n in range(-9, 10) if n % 2]
    c = {n: 2/np.pi*(-1)**((abs(n) - 1)//2)/abs(n)
         * np.exp(-(n*k*BLUR)**2/2 + 1j*n*phase) for n in orders}
    mean = sum(c[n]*(wx*np.cos(n*k*x)).sum() for n in orders)/fr["S0"]
    total = sum(c[n]*slope(k - n*k) for n in orders if n != 1) - mean*slope(k)
    return (total/c[1]).real/fr["S2"]


kx0 = np.array([kk0, 0.0])
worst = {}
for n in (60, NPIX):
    for name, flag in (("rectangular", False), ("Hann", True)):
        fr = make_frame(n, flag)
        phases = np.linspace(0, 2*np.pi, 16, endpoint=False) + 0.1
        got = np.array([refine(render(kx0, p, fr), fr, kx0)[0][0] - kk0
                        for p in phases])
        worst[n, name] = np.abs(got).max()/kk0*PERIOD
        if n == NPIX:
            form = np.array([leakage(fr, kk0, p) for p in phases])
            assert np.abs(got - form).max() < 0.15*np.abs(form).max()
            extra = f", formula {np.abs(form).max()/kk0*PERIOD:.5f} nm"
        else:
            extra = " nm"
        print(f"largest leakage bias, {n*PIX/PERIOD:.1f} periods, {name}: "
              f"{worst[n, name]:.5f}{extra}")
assert worst[NPIX, "Hann"] < 0.1*worst[NPIX, "rectangular"]


# ---- raw autocorrelation: peak of a clean cosine against the shift formula
def log_slope(l):
    L, al = hann["L"], 2*np.pi/hann["L"]
    c = (L - l)*(1 + np.cos(al*l)/2) + 1.5*np.sin(al*l)/al
    return (-1 + np.cos(al*l) - (L - l)*al/2*np.sin(al*l))/c


cosine = np.cos(k0[0]*hann["X"] + k0[1]*hann["Y"] + PHASE)
spec = np.abs(np.fft.fft2(windowed(cosine, hann), (2*NPIX, 2*NPIX)))**2
spec /= spec.sum()
q = 2*np.pi*np.fft.fftfreq(2*NPIX, PIX)
nx, ny = k0/kk0
peak = optimize.minimize_scalar(
    lambda l: -(np.exp(1j*q*l*ny) @ spec @ np.exp(1j*q*l*nx)).real,
    bounds=(PERIOD - 20, PERIOD + 20), method="bounded",
    options=dict(xatol=1e-6)).x
shift = (nx*log_slope(PERIOD*nx) + ny*log_slope(PERIOD*ny))/kk0**2
assert abs((peak - PERIOD)/shift - 1) < 0.05
print(f"raw autocorrelation shift, cosine: measured {peak-PERIOD:.4f}, "
      f"formula {shift:.4f} nm")

# ---- bias and coverage test: simulate at the fitted parameters, refit
kf, sf = est["k"], np.sqrt(est["s2"])
Pf, Tf, kkf = est["period"], est["theta"], np.hypot(*est["k"])


def simulate(table):
    return (est["a0"]*render(kf, rng.uniform(-np.pi, np.pi), hann,
                             wall_table(table))
            + est["sigma"]*rng.standard_normal((NPIX, NPIX)))


TRIALS, ACF_TRIALS = 300, 150
rows, acf_rows = [], []
for i in range(TRIALS):
    img = simulate(sf*rng.standard_normal(NW))
    e = analyse(img, hann)
    dP, dT = e["period"] - Pf, e["theta"] - Tf
    rows.append([dP, dT, abs(dP) < e["ciP"], abs(dT) < e["ciT"],
                 abs(dP) < 1.96*e["rel_noise"]*e["period"], e["s2"]])
    if i < ACF_TRIALS:
        C = lag_map(windowed(img, hann))
        a = ridge(C/Cw, e["period"], e["theta"])
        b = ridge(C, e["period"], e["theta"])
        acf_rows.append([a[0] - Pf, a[1] - Tf, b[0] - a[0]])
rows, acf_rows = np.array(rows, float), np.array(acf_rows)
mean, sd = rows.mean(axis=0), rows.std(axis=0, ddof=1)
se = sd/np.sqrt(TRIALS)
am, asd = acf_rows.mean(axis=0), acf_rows.std(axis=0, ddof=1)
ase = asd/np.sqrt(ACF_TRIALS)
print(f"refits: {TRIALS} Fourier, {ACF_TRIALS} autocorrelation")
print(f"Fourier period bias {mean[0]:.3f} +- {se[0]:.3f} (s.e.), scatter {sd[0]:.3f} nm")
print(f"Fourier angle bias {deg(mean[1]):.4f} +- {deg(se[1]):.4f} (s.e.), "
      f"scatter {deg(sd[1]):.4f} deg")
print(f"coverage of 95% intervals: period {100*mean[2]:.1f}, angle {100*mean[3]:.1f} %")
print(f"period coverage with pixel noise alone {100*mean[4]:.1f} %")
print(f"rms disorder: put in {sf:.2f}, recovered {np.sqrt(mean[5]):.2f} nm")
print(f"autocorrelation period bias {am[0]:.3f} +- {ase[0]:.3f} (s.e.), "
      f"scatter {asd[0]:.3f} nm")
print(f"autocorrelation angle bias {deg(am[1]):.4f} +- {deg(ase[1]):.4f} (s.e.), "
      f"scatter {deg(asd[1]):.4f} deg")
print(f"raw minus divided autocorrelation period {am[2]:.3f} nm")
assert abs(mean[0]) < 4*se[0] and abs(mean[1]) < 4*se[1]
assert 0.90 < mean[2] < 0.99 and 0.90 < mean[3] < 0.995
assert mean[4] < 0.5 and abs(mean[5]/sf**2 - 1) < 0.12
assert abs(am[0]) < 4*ase[0] and abs(am[1]) < 4*ase[1] and am[2] < 0

# ---- neglected: independent spacings, so that displacements accumulate
SPACING = 4.0
g_n = (kf/kkf) @ est["g"]
tails = np.cumsum(g_n[::-1])[::-1]
var_walk = (kkf*SPACING/hann["S2"])**2*(tails**2).sum()
sd_walk = Pf*np.sqrt(var_walk/kkf**2 + est["rel_noise"]**2)
walk = []
for _ in range(150):
    t = np.cumsum(SPACING*rng.standard_normal(NW))
    e = analyse(simulate(t - t[OFF]), hann)
    walk.append([e["period"] - Pf, abs(e["period"] - Pf) < e["ciP"]])
walk = np.array(walk, float)
sd_seen = walk[:, 0].std(ddof=1)
assert abs(sd_seen/sd_walk - 1) < 0.25 and walk[:, 1].mean() < 0.8
print(f"independent spacings, rms {SPACING:.0f} nm: period error simulated "
      f"{sd_seen:.2f}, formula {sd_walk:.2f} nm")
print(f"coverage of the 95% interval in that case {100*walk[:, 1].mean():.1f} %")

# ---- neglected: wavy walls, independent segments
SEG, WAVE = 200.0, 5.0
seg = np.floor((-ny*hann["X"] + nx*hann["Y"])/SEG).astype(int) + 12
wavy = []
for _ in range(150):
    t = WAVE*rng.standard_normal((NW, 24))
    wavy.append(refine(render(k0, PHASE, hann, lambda m: t[m + OFF, seg]),
                       hann, k0)[0])
wavy = np.sqrt(np.var(wavy, axis=0, ddof=1).mean())/kk0
cell = SEG*PERIOD/2/PIX**2
wavy_formula = WAVE*np.sqrt(cell*hann["N2"])/hann["S2"]
assert abs(wavy/wavy_formula - 1) < 0.2
print(f"wavy walls, {WAVE:.0f} nm rms in {SEG:.0f} nm segments: angle error "
      f"simulated {deg(wavy):.4f}, formula {deg(wavy_formula):.4f} deg")

# ---- neglected: scanner drift along x during the frame
DRIFT = 10.0
drifted = render(k0, PHASE, hann, X=hann["X"] + DRIFT*hann["Y"]/hann["L"])
kd = refine(drifted, hann, k0)[0]
expected = np.array([0.0, k0[0]*DRIFT/hann["L"]])
assert np.linalg.norm(kd - base - expected) < 0.01*np.linalg.norm(expected)
print(f"drift {DRIFT:.0f} nm per frame: period {2*np.pi/np.hypot(*kd)-PERIOD:.3f} nm, "
      f"angle {deg(np.arctan2(kd[1], kd[0])-THETA):.3f} deg")

# ---- neglected: random offset of each scan line, for two stripe directions
LINE = 0.3
for angle in (THETA, np.pi/2):
    ka = wavevector(PERIOD, angle)
    pic = render(ka, PHASE, hann)
    ref = refine(pic, hann, ka)[0]
    dk = [np.hypot(*refine(pic + LINE*rng.standard_normal((NPIX, 1)),
                           hann, ka)[0]) - np.hypot(*ref) for _ in range(40)]
    print(f"line offsets rms {LINE:.1f}, normal at {deg(angle):.0f} deg: "
          f"period error {np.sqrt(np.mean(np.square(dk)))/kk0*PERIOD:.5f} nm")
CALIB = 0.01
print(f"length calibration error {100*CALIB:.0f} %: period {CALIB*Pf:.2f} nm")
print("success")
```

Running it gives:

```
frame 2000 nm, pixel 10 nm, blur 12 nm
input period 190.0 nm, normal angle 27.0 deg
input noise rms 0.80, wall disorder 6.0 nm
period step of one FFT bin 18.1 nm
FFT seed: period 194.3 nm, angle 29.1 deg
Fourier period 190.69 +- 0.92 nm (95%)
Fourier angle 27.010 +- 0.055 deg (95%)
standard errors: 0.424 nm, 0.0281 deg
estimated noise 0.787, domain signal 0.999
estimated disorder 3.89 nm from 20 walls, dof 11.8
noise-only standard errors 0.089 nm, 0.0267 deg
autocorrelation, window divided out: 190.88 nm, 27.011 deg
autocorrelation, raw: 190.67 nm, 27.011 deg
noise error of period, Hann: simulated 0.0872, formula 0.0897 nm
noise error of period, rectangular: simulated 0.0508, formula 0.0478 nm
Hann/rectangular noise error ratio 1.875
one wall moved 3 nm: period change measured 0.1052, formula 0.1049 nm
largest leakage bias, 3.2 periods, rectangular: 1.77946 nm
largest leakage bias, 3.2 periods, Hann: 0.10707 nm
largest leakage bias, 10.5 periods, rectangular: 0.32991, formula 0.32567 nm
largest leakage bias, 10.5 periods, Hann: 0.00174, formula 0.00174 nm
raw autocorrelation shift, cosine: measured -0.5706, formula -0.5724 nm
refits: 300 Fourier, 150 autocorrelation
Fourier period bias -0.005 +- 0.022 (s.e.), scatter 0.380 nm
Fourier angle bias -0.0001 +- 0.0018 (s.e.), scatter 0.0305 deg
coverage of 95% intervals: period 96.0, angle 94.0 %
period coverage with pixel noise alone 36.0 %
rms disorder: put in 3.89, recovered 3.86 nm
autocorrelation period bias -0.037 +- 0.042 (s.e.), scatter 0.518 nm
autocorrelation angle bias -0.0004 +- 0.0041 (s.e.), scatter 0.0502 deg
raw minus divided autocorrelation period -0.218 nm
independent spacings, rms 4 nm: period error simulated 2.31, formula 2.24 nm
coverage of the 95% interval in that case 37.3 %
wavy walls, 5 nm rms in 200 nm segments: angle error simulated 0.0587, formula 0.0641 deg
drift 10 nm per frame: period -0.385 nm, angle 0.227 deg
line offsets rms 0.3, normal at 27 deg: period error 0.00015 nm
line offsets rms 0.3, normal at 90 deg: period error 0.39850 nm
length calibration error 1 %: period 1.91 nm
success
```
